# Fourier-space relaxation of a small-angle twisted graphene bilayer: test program

```python
"""Relaxation of a small-angle twisted bilayer in Fourier space.
Result under test: with stacking energy V(b) = V1*sum_j cos(G_j.b), V1 > 0,
relaxation shrinks the AA regions and expands AB and BA equally.
b(r) = t z x r + u(r): local stacking; t = 2 sin(theta/2); theta: twist angle
u: displacement of layer 2 minus layer 1 (the layers move by +u/2 and -u/2)
lam, mu: 2D Lame moduli of one layer; a: lattice constant; G_j: first star
eta = 2 V1/(mu t^2): strength of relaxation; t_star: value of t at eta = 1
A point belongs to the nearest of the stackings AA, AB, BA (1/3 each if rigid).
Units: eV, angstrom. Material parameters are rough values for graphene."""
import numpy as np
from scipy import constants as const
from scipy.fft import fft2, ifft2
from scipy.integrate import quad

a, lam, mu, V1 = 2.46, 3.5, 9.5, 7.5e-4
root3 = np.sqrt(3.0)
lattice = a * np.array([[1.0, 0.0], [0.5, root3 / 2]])
Gbasis = 2 * np.pi * np.linalg.inv(lattice).T
star1 = np.array([[1, 0], [0, 1], [-1, -1]])
star2 = np.array([[1, -1], [1, 2], [-2, -1]])
Gstar = star1 @ Gbasis
Gabs = np.linalg.norm(Gstar[0])
t_star = np.sqrt(2 * V1 / mu)
rng = np.random.default_rng(4)


def turn(v):
    """z x v for vectors stored in the last axis"""
    return np.stack([-v[..., 1], v[..., 0]], axis=-1)


class Bilayer:
    def __init__(self, theta, N=63, first=V1, second=0.0):
        self.N, self.t = N, 2 * np.sin(theta / 2)
        self.g = self.t * turn(Gbasis)
        self.cell = 2 * np.pi * np.linalg.inv(self.g).T
        self.area = abs(np.linalg.det(self.cell))
        self.n = np.fft.fftfreq(N, 1 / N)
        n1, n2 = np.meshgrid(self.n, self.n, indexing="ij")
        self.q = np.array([n1 * self.g[0, k] + n2 * self.g[1, k]
                           for k in range(2)])
        self.q2 = (self.q ** 2).sum(0)
        integers = star1 if second == 0 else np.vstack([star1, star2])
        self.amp = np.array([first] * 3 + [second] * (len(integers) - 3))
        self.H = integers @ Gbasis
        s = np.arange(N) / N
        s1, s2 = np.meshgrid(s, s, indexing="ij")
        self.phase0 = np.array([-2 * np.pi * (i * s1 + j * s2)
                                for i, j in integers])
        # upper bound on the curvature of the stacking energy
        self.M = 0.5 * np.sum(np.abs(self.amp) * (self.H ** 2).sum(1))

    def stiffness(self, uq):
        qu = (self.q * uq).sum(0)
        return 0.5 * (mu * self.q2 * uq + (lam + mu) * self.q * qu)

    def phases(self, uq):
        u = ifft2(uq * self.N ** 2).real
        return self.phase0 + np.tensordot(self.H, u, axes=1)

    def evaluate(self, uq):
        """elastic and stacking energy per area, and energy gradient"""
        ph = self.phases(uq)
        stacking = np.tensordot(self.amp, np.cos(ph), axes=1).mean()
        force = np.tensordot((self.amp[:, None] * self.H).T, np.sin(ph), axes=1)
        Ku = self.stiffness(uq)
        elastic = 0.5 * np.real(np.conj(uq) * Ku).sum()
        grad = Ku - fft2(force) / self.N ** 2
        grad[:, 0, 0] = 0.0
        return elastic, stacking, grad

    def relax(self, start=None):
        uq = np.zeros((2, self.N, self.N), complex) if start is None else start.copy()
        shear = 0.5 * mu * self.q2 + self.M
        stretch = 0.5 * (lam + 2 * mu) * self.q2 + self.M
        safe = np.where(self.q2 > 0, self.q2, 1.0)
        last = np.inf
        for step in range(4000):
            elastic, stacking, grad = self.evaluate(uq)
            total = elastic + stacking
            assert total <= last + 1e-12 * V1, "energy must not rise"
            last = total
            if np.sqrt((np.abs(grad) ** 2).sum()) < 1e-9 * V1 * Gabs:
                return uq, elastic, stacking, step
            along = self.q * (self.q * grad).sum(0) / safe
            uq = uq - grad / shear - along * (1 / stretch - 1 / shear)
        raise AssertionError("relaxation did not converge")

    def sample(self, coeff, s):
        """Fourier series at points with moire-cell coordinates s"""
        e1 = np.exp(2j * np.pi * np.outer(s[:, 0], self.n))
        e2 = np.exp(2j * np.pi * np.outer(s[:, 1], self.n))
        return np.real(((e1 @ coeff) * e2).sum(-1))

    def gradients(self, uq):
        """coefficients of du_c/dr_k in the order xx, xy, yx, yy"""
        return np.array([1j * self.q[k] * uq[c] for c in range(2) for k in range(2)])

    def local_twist(self, uq, s):
        d = self.sample(self.gradients(uq), np.array([s]))[:, 0]
        return self.t + 0.5 * (d[2] - d[1])

    def aa_fraction(self, uq):
        """map the boundary of the AA hexagon from stacking space to real space"""
        ang = np.arange(7) * np.pi / 3
        corner = a / 3 * np.stack([np.cos(ang), np.sin(ang)], axis=1)
        w = (np.arange(40) / 40)[:, None]
        edge = np.vstack([(1 - w) * corner[k] + w * corner[k + 1] for k in range(6)])
        coeff = np.concatenate([uq, self.gradients(uq)])
        r = np.zeros_like(edge)
        for part in range(1, 13):
            for _ in range(6):
                f = self.sample(coeff, r @ self.g.T / (2 * np.pi))
                J = f[2:].T.reshape(-1, 2, 2) + self.t * np.array([[0, -1], [1, 0]])
                miss = edge * part / 12 - self.t * turn(r) - f[:2].T
                r = r + np.linalg.solve(J, miss[..., None])[..., 0]
        assert np.abs(miss).max() < 1e-8
        nxt = np.roll(r, -1, axis=0)
        return abs(np.sum(r[:, 0] * nxt[:, 1] - r[:, 1] * nxt[:, 0])) / 2 / self.area

    def counted(self, uq, P=360):
        """fractions of AA, AB, BA by counting points on a shifted grid"""
        s1 = (np.arange(P) + 0.3819) / P
        s2 = (np.arange(P) + 0.7236) / P
        e1 = np.exp(2j * np.pi * np.outer(s1, self.n))
        e2 = np.exp(2j * np.pi * np.outer(s2, self.n))
        u = np.real(e1 @ uq @ e2.T)
        f = np.tensordot(Gbasis, u, axes=1) / (2 * np.pi)
        f[0] -= s1[:, None]
        f[1] -= s2[None, :]
        dist = []
        for site in (0.0, 1 / 3, 2 / 3):
            d = f - site
            d -= np.round(d)
            dist.append(np.min([(d[0] + i) ** 2 + (d[1] + j) ** 2
                                + (d[0] + i) * (d[1] + j)
                                for i in (-1, 0, 1) for j in (-1, 0, 1)], axis=0))
        return np.bincount(np.argmin(dist, axis=0).ravel(), minlength=3) / P ** 2


def smooth_noise(m, size):
    """random real periodic field with few harmonics and zero mean"""
    c = fft2(rng.normal(size=(2, m.N, m.N))) / m.N ** 2
    c *= (np.abs(m.n)[:, None] <= 2) & (np.abs(m.n)[None, :] <= 2)
    c[:, 0, 0] = 0
    return c * size / np.sqrt((np.abs(c) ** 2).sum())


# ---- main example
theta = np.radians(0.5)
m = Bilayer(theta)
uq, elastic, stacking, steps = m.relax()
f_AA = m.aa_fraction(uq)
count = m.counted(uq)
rigid = m.counted(np.zeros_like(uq))
assert np.abs(rigid - 1 / 3).max() < 0.01
assert abs(count[0] - f_AA) < 0.01 and abs(count[1] - count[2]) < 0.01
assert f_AA < 1 / 3 and min(count[1:]) > 1 / 3

# grid convergence, and the same minimum from a random start
coarse = Bilayer(theta, N=45).relax()
assert abs(coarse[1] + coarse[2] - elastic - stacking) < 1e-6 * V1
other = m.relax(smooth_noise(m, 0.2))
assert abs(other[1] + other[2] - elastic - stacking) < 1e-7 * V1

# Fourier elasticity against Hooke's law for two separate layers in real space
trial = smooth_noise(m, 0.3)
field = ifft2(trial * m.N ** 2).real


def difference(f, axis):
    total = 0
    for k, c in ((1, 45), (2, -9), (3, 1)):
        total = total + c * (np.roll(f, -k, axis) - np.roll(f, k, axis))
    return total * m.N / 60


hooke = 0.0
for sign in (-0.5, 0.5):
    ds = np.array([difference(sign * field, 1), difference(sign * field, 2)])
    D = np.einsum("jk,jcxy->ckxy", m.g / (2 * np.pi), ds)
    strain = 0.5 * (D + D.transpose(1, 0, 2, 3))
    hooke += np.mean(0.5 * lam * (strain[0, 0] + strain[1, 1]) ** 2
                     + mu * (strain ** 2).sum((0, 1)))
assert abs(hooke / m.evaluate(trial)[0] - 1) < 1e-4

# energy gradient against energy differences away from equilibrium
h = 1e-4
direction = smooth_noise(m, 1.0)
up, down = m.evaluate(uq / 2 + h * direction), m.evaluate(uq / 2 - h * direction)
slope = (up[0] + up[1] - down[0] - down[1]) / (2 * h)
formula = np.real(np.conj(direction) * m.evaluate(uq / 2)[2]).sum()
assert abs(slope - formula) < 1e-5 * (abs(formula) + V1)

# local stacking against explicit atom positions in the relaxed layers
half = theta / 2
R = np.array([[np.cos(half), -np.sin(half)], [np.sin(half), np.cos(half)]])
lower = rng.integers(-60, 61, size=(300, 2)) @ lattice @ R
upper = np.round(lower @ R @ np.linalg.inv(lattice)) @ lattice @ R.T


def shift_at(r):
    return m.sample(uq, r @ m.g.T / (2 * np.pi)).T


offset = upper + shift_at(upper) / 2 - lower + shift_at(lower) / 2
middle = (upper + lower) / 2
b_local = m.t * turn(middle) + shift_at(middle)
atom_error = np.abs(np.cos(offset @ Gstar.T).sum(1)
                    - np.cos(b_local @ Gstar.T).sum(1)).max()
assert atom_error < 5e-3

# weak relaxation: a wide angle is used only to make eta small
eta_weak = 0.002
weak = Bilayer(2 * np.arcsin(t_star / np.sqrt(eta_weak) / 2), N=45)
uw, ew, sw, _ = weak.relax()
c_area = (1 / 3 - weak.aa_fraction(uw)) / eta_weak
c_AA = (weak.local_twist(uw, (0, 0)) / weak.t - 1) / eta_weak
c_AB = (weak.local_twist(uw, (2 / 3, 2 / 3)) / weak.t - 1) / eta_weak
c_energy = (ew + sw) / (V1 * eta_weak)
c_area_formula = (root3 / 2 + 9 / (4 * np.pi)) / np.pi
assert abs(c_area / c_area_formula - 1) < 0.02
assert abs(c_AA / 1.5 - 1) < 0.02 and abs(c_AB / -0.75 - 1) < 0.02
assert abs(c_energy / -0.75 - 1) < 0.02

# if AA were the favoured stacking it would expand
reverse = Bilayer(np.radians(2.0), N=45, first=-V1)
f_reverse = reverse.aa_fraction(reverse.relax()[0])
assert f_reverse > 1 / 3

# range of angles and the limit of separate domain walls
table = []
for degree in (2.0, 1.0, 0.5, 0.2, 0.15):
    k = Bilayer(np.radians(degree), N=63 if degree > 0.3 else 99)
    uk, ek, sk, _ = k.relax()
    fk = k.aa_fraction(uk)
    ck = k.counted(uk)
    assert abs(ck[0] - fk) < 0.01 and min(ck[1:]) > 1 / 3 > fk
    table.append((degree, 2 * V1 / (mu * k.t ** 2), fk, (1 - fk) / 2,
                  np.degrees(k.local_twist(uk, (0, 0))), fk * k.area,
                  (ek + sk + 1.5 * V1) * k.area, a / k.t))
assert all(x[2] > y[2] for x, y in zip(table, table[1:]))
assert abs(table[-1][5] / table[-2][5] - 1) < 0.03
wall = np.sqrt(2 * mu * V1) * root3 * a / (2 * np.pi) * (root3 - np.pi / 3)
wall_2d = (table[-1][6] - table[-2][6]) / (table[-1][7] - table[-2][7]) / 3
assert abs(wall_2d / wall - 1) < 0.03
tangent = k.cell[0] / np.linalg.norm(k.cell[0])
normal = turn(tangent)
D = k.sample(k.gradients(uk), np.array([[0.5, 0.0]]))[:, 0].reshape(2, 2)
wall_gradient = abs(tangent @ D @ normal - k.t)
assert abs(wall_gradient / t_star - 1) < 0.03

# strain in one layer and share of stretching in the elastic energy
D = ifft2(m.gradients(uq) * m.N ** 2).real
mean_strain = (D[0] + D[3]) / 4
deviator = np.hypot((D[0] - D[3]) / 4, (D[1] + D[2]) / 4)
max_strain = (np.abs(mean_strain) + deviator).max()
safe = np.where(m.q2 > 0, m.q2, 1)
stretch_share = (0.25 * (lam + 2 * mu)
                 * np.abs((m.q * uq).sum(0)) ** 2 * m.q2 / safe).sum() / elastic

# neglected effects: second harmonic, corrugation, thermal motion
second = Bilayer(theta, second=-0.1 * V1)
f_second = second.aa_fraction(second.relax()[0])
kappa, spacing_rise, T = 1.5, 0.25, 300.0
height = spacing_rise * (np.cos(m.phases(uq)).sum(0) + 1.5) / 4.5
curvature = ifft2(-m.q2 * fft2(height)).real
bending = kappa / 4 * np.mean(curvature ** 2)
gain = -(elastic + stacking)
assert gain > 0 and bending < 0.05 * gain

cell_area = root3 / 2 * a ** 2
mass = 12 * const.atomic_mass * 1e-20 / const.e / cell_area  # half of layer density
hbar, kB = const.hbar / const.e, const.k / const.e
spring = 0.75 * Gabs ** 2 * V1
q_max = np.sqrt(4 * np.pi / cell_area)


def smear(temp):
    """mean square of one component of u about AB, quantum acoustic modes only"""
    total = 0.0
    for modulus in (mu / 2, lam / 2 + mu):
        def density(q):
            w = np.sqrt((modulus * q * q + spring) / mass)
            return q / (2 * np.pi) * hbar / (2 * mass * w) / np.tanh(
                hbar * w / (2 * kB * temp))
        total += quad(density, 0, q_max, points=[0.03, 0.2], limit=200)[0]
    return total / 2


hot = 1e5
classical = sum(kB * hot / (8 * np.pi * c) * np.log(1 + c * q_max ** 2 / spring)
                for c in (mu / 2, lam / 2 + mu))
assert abs(smear(hot) / classical - 1) < 1e-3
u2 = smear(T)

L, width = a / m.t, a / (root3 * t_star)
print(f"Rough inputs: a = {a} A, lambda = {lam} eV/A^2, mu = {mu} eV/A^2")
print(f"Stacking amplitude V1 = {V1:.2e} eV/A^2")
print(f"AA minus AB stacking energy = {4.5 * V1:.3e} eV/A^2")
print(f"Saddle minus AB stacking energy = {0.5 * V1:.3e} eV/A^2")
print(f"|G| = {Gabs:.4f} 1/A; curvature bound M = {m.M:.4e} eV/A^4")
print(f"Crossover t_star = {t_star:.5f} rad = {np.degrees(t_star):.3f} degree")
print(f"Example twist = {np.degrees(theta):.2f} degree; t = {m.t:.6f}")
print(f"Example eta = {2 * V1 / (mu * m.t ** 2):.3f}")
print(f"Moire period = {L:.1f} A = {L / 10:.2f} nm; cell area = {m.area:.0f} A^2")
print(f"Grid = {m.N} x {m.N}; iterations = {steps}")
print(f"Rigid fractions counted AA, AB, BA = {np.round(rigid, 3)}")
print(f"Relaxed fractions counted AA, AB, BA = {np.round(count, 3)}")
print(f"Relaxed AA fraction from mapped boundary = {f_AA:.4f}")
print(f"Relaxed AB fraction = BA fraction = {(1 - f_AA) / 2:.4f}")
print(f"AA area change = {100 * (3 * f_AA - 1):.1f} percent")
print(f"AB area change = {100 * (1.5 * (1 - f_AA) - 1):.1f} percent")
print(f"Local twist at AA = {np.degrees(m.local_twist(uq, (0, 0))):.3f} degree")
print(f"Local twist at AB = {np.degrees(m.local_twist(uq, (2/3, 2/3))):.3f} degree")
print(f"Elastic energy = {elastic:.4e} eV/A^2")
print(f"Mean stacking energy, rigid = 0, relaxed = {stacking:.4e} eV/A^2")
print(f"Energy gain = {gain:.4e} eV/A^2 = {gain * m.area:.2f} eV per moire cell")
print(f"Largest principal strain in one layer = {100 * max_strain:.3f} percent")
print(f"Longitudinal share of elastic energy = {stretch_share:.2e}")
print(f"Largest error of local stacking sum against atoms = {atom_error:.1e}")
print(f"Weak test eta = {eta_weak}")
print(f"AA area coefficient: computed {c_area:.4f}, formula {c_area_formula:.4f}")
print(f"Twist coefficients computed: AA {c_AA:.4f}, AB {c_AB:.4f}")
print(f"Energy coefficient computed: {c_energy:.4f}")
print(f"AA fraction at 2 degree with V1 reversed = {f_reverse:.4f}")
print("Columns: twist/degree, eta, f_AA, f_AB, AA twist/degree, AA area/A^2")
for row in table:
    print(f"{row[0]:5.2f} {row[1]:8.3f} {row[2]:.4f} {row[3]:.4f} "
          f"{row[4]:.3f} {row[5]:.0f}")
print(f"Wall energy: formula {wall:.5f}, from moire cells {wall_2d:.5f} eV/A")
print(f"Wall-centre gradient: formula {t_star:.5f}, computed {wall_gradient:.5f}")
print(f"Isolated-wall width = {width:.1f} A = {width / 10:.2f} nm")
print(f"AA fraction with second harmonic -0.1 V1 = {f_second:.4f}")
print(f"Saddle barrier with that harmonic = {0.9 * V1:.3e} eV/A^2")
print(f"Rough corrugation inputs: {spacing_rise} A rise, {kappa} eV rigidity")
print(f"Bending energy = {bending:.2e} eV/A^2; share of gain = {bending / gain:.1e}")
print(f"Acoustic rms of one component of u at {T:.0f} K = {np.sqrt(u2):.4f} A")
print(f"Acoustic smearing factor on V1 at {T:.0f} K = {np.exp(-Gabs ** 2 * u2 / 2):.4f}")
print("success")
```

Printed output:

```
Rough inputs: a = 2.46 A, lambda = 3.5 eV/A^2, mu = 9.5 eV/A^2
Stacking amplitude V1 = 7.50e-04 eV/A^2
AA minus AB stacking energy = 3.375e-03 eV/A^2
Saddle minus AB stacking energy = 3.750e-04 eV/A^2
|G| = 2.9493 1/A; curvature bound M = 9.7854e-03 eV/A^4
Crossover t_star = 0.01257 rad = 0.720 degree
Example twist = 0.50 degree; t = 0.008727
Example eta = 2.073
Moire period = 281.9 A = 28.19 nm; cell area = 68819 A^2
Grid = 63 x 63; iterations = 25
Rigid fractions counted AA, AB, BA = [0.333 0.333 0.333]
Relaxed fractions counted AA, AB, BA = [0.042 0.48  0.478]
Relaxed AA fraction from mapped boundary = 0.0419
Relaxed AB fraction = BA fraction = 0.4791
AA area change = -87.4 percent
AB area change = 43.7 percent
Local twist at AA = 1.711 degree
Local twist at AB = 0.188 degree
Elastic energy = 2.2625e-04 eV/A^2
Mean stacking energy, rigid = 0, relaxed = -7.7889e-04 eV/A^2
Energy gain = 5.5264e-04 eV/A^2 = 38.03 eV per moire cell
Largest principal strain in one layer = 0.347 percent
Longitudinal share of elastic energy = 7.15e-05
Largest error of local stacking sum against atoms = 4.9e-05
Weak test eta = 0.002
AA area coefficient: computed 0.5033, formula 0.5036
Twist coefficients computed: AA 1.5007, AB -0.7492
Energy coefficient computed: -0.7496
AA fraction at 2 degree with V1 reversed = 0.3995
Columns: twist/degree, eta, f_AA, f_AB, AA twist/degree, AA area/A^2
 2.00    0.130 0.2713 0.3643 2.398 1167
 1.00    0.518 0.1473 0.4263 1.783 2535
 0.50    2.073 0.0419 0.4791 1.711 2883
 0.20   12.958 0.0067 0.4966 1.710 2889
 0.15   23.037 0.0038 0.4981 1.710 2889
Wall energy: formula 0.05544, from moire cells 0.05544 eV/A
Wall-centre gradient: formula 0.01257, computed 0.01257
Isolated-wall width = 113.0 A = 11.30 nm
AA fraction with second harmonic -0.1 V1 = 0.0396
Saddle barrier with that harmonic = 6.750e-04 eV/A^2
Rough corrugation inputs: 0.25 A rise, 1.5 eV rigidity
Bending energy = 4.02e-09 eV/A^2; share of gain = 7.3e-06
Acoustic rms of one component of u at 300 K = 0.0576 A
Acoustic smearing factor on V1 at 300 K = 0.9857
success
```
